# Silicon's forbidden 222 neutron reflection from a cubic one-particle potential: test program

```python
"""
Result under test: the silicon 222 neutron structure factor per cubic cell is
  F = -8 b exp(-W) beta (kT)^2 (4 pi/a)^3 / alpha^3,  W = Q^2 kT/(2 alpha),
for nuclei in V = alpha u^2/2 + sign*beta*x*y*z (sign +1 on sublattice A,
-1 on B), classically and to first order in beta.
a: cubic lattice constant; b: nuclear scattering length; Q: scattering vector;
u=(x,y,z): displacement; kT: thermal energy. Energies in eV, lengths in
angstrom, scattering lengths in fm. Origin at a bond midpoint, A at -(a/8)(111).
A coupled lattice with cubic bond energy g*s^3/6 (s: bond extension)
illustrates the neglected correlations between atoms. It leaves out cubic terms
in the transverse bond motion, which can be equally large, so it does not fix
the size of beta for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh

KB = const.k / const.e
A_LAT, B_NUC = 5.43, 4.15
ALPHA, BETA = 5.0, 2.0
MASS_U = 28.09
H2M = const.hbar**2 / (MASS_U * const.atomic_mass) / const.e / 1e-20
E_OSC = np.sqrt(ALPHA * H2M)
Q1 = 4 * np.pi / A_LAT
QSQ = 3 * Q1**2
TEMPS = (300.0, 600.0, 900.0)


def thermal_factor(q, kt, beta, quartic=0.0):
    """Boltzmann average of exp(i q.u) by direct quadrature in the well."""
    sigma = np.sqrt(kt / ALPHA)
    t = np.linspace(-7 * sigma, 7 * sigma, 61)
    x, y, z = np.meshgrid(t, t, t, indexing="ij", sparse=True)
    r2 = x**2 + y**2 + z**2
    weight = np.exp(-(ALPHA * r2 / 2 + beta * x * y * z + quartic * r2**2) / kt)
    ex, ey, ez = (np.exp(1j * qi * t) for qi in q)
    return (((weight @ ez) @ ey) @ ex) / weight.sum()


def structure_factor(hkl, kt, beta, quartic=0.0):
    """Explicit sum over the eight atoms of the cubic cell."""
    hkl = np.array(hkl, float)
    q = 2 * np.pi * hkl / A_LAT
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    total = 0j
    for sign in (1, -1):
        factor = thermal_factor(q, kt, sign * beta, quartic)
        for shift in fcc:
            position = shift - sign * np.ones(3) / 8
            total += B_NUC * factor * np.exp(2j * np.pi * hkl @ position)
    return total


def eta_classical(kt, beta=BETA):
    return beta * Q1**3 * kt**2 / ALPHA**3


def debye_waller(kt):
    return np.exp(-QSQ * kt / (2 * ALPHA))


def f222_formula(kt, beta=BETA):
    return -8 * B_NUC * debye_waller(kt) * eta_classical(kt, beta)


def oscillator_integral(kt, stiffness):
    """Closed form of the imaginary-time integral of the correlator cubed."""
    energy = np.sqrt(stiffness * H2M)
    xq = energy / (2 * kt)
    return H2M**3 / (4 * energy**4) * (1 / 3 + 1 / np.sinh(xq)**2)


# ---- classical structure factor, extinctions and temperature law
kts = [KB * t for t in TEMPS]
numeric = [structure_factor((2, 2, 2), kt, BETA) for kt in kts]
assert abs(structure_factor((2, 2, 2), kts[0], 0.0)) < 1e-10
assert abs(structure_factor((2, 0, 0), kts[2], BETA)) < 1e-10
for value, kt in zip(numeric, kts):
    assert abs(value.imag) < 1e-10
    assert abs(value.real / f222_formula(kt) - 1) < 0.06
small = BETA / 10
small_num = [structure_factor((2, 2, 2), kt, small).real for kt in kts]
dev_full = numeric[2].real / f222_formula(kts[2]) - 1
dev_small = small_num[2] / f222_formula(kts[2], small) - 1
# The remaining error must be second order in beta relative to the result.
assert abs(dev_small) < 0.03 * abs(dev_full) + 1e-8
prefactors = [f / debye_waller(kt) for f, kt in zip(small_num, kts)]
slope = np.log(prefactors[2] / prefactors[0]) / np.log(3)
assert abs(slope - 2) < 2e-3
slope_total = np.log(numeric[2].real / numeric[0].real) / np.log(3)
f400 = structure_factor((4, 0, 0), kts[0], BETA)

# ---- barrier of the purely cubic well along its softest direction
radius = np.linspace(0, 2 * np.sqrt(3) * ALPHA / BETA, 200001)
profile = ALPHA * radius**2 / 2 - BETA * radius**3 / (3 * np.sqrt(3))
barrier = ALPHA**3 / (2 * BETA**2)
assert abs(profile.max() / barrier - 1) < 1e-7

# ---- quantum oscillator: diagonalization against the closed form
cut, dim = 20, 64
ladder = np.diag(np.sqrt(np.arange(1, dim)), 1)
x1 = np.sqrt(H2M / (2 * E_OSC)) * (ladder + ladder.T)
wave1 = expm(1j * Q1 * x1)
states = np.array([(i, j, k) for i in range(cut + 1)
                   for j in range(cut + 1 - i) for k in range(cut + 1 - i - j)])


def product_matrix(one_dim):
    nx, ny, nz = states.T
    return (one_dim[np.ix_(nx, nx)] * one_dim[np.ix_(ny, ny)]
            * one_dim[np.ix_(nz, nz)])


hamiltonian = small * product_matrix(x1)
hamiltonian[np.diag_indices(len(states))] += E_OSC * states.sum(axis=1)
levels, vectors = eigh(hamiltonian)
wave3 = product_matrix(wave1)
for temp in (100.0, 300.0):
    kt = KB * temp
    prob = np.exp(-(levels - levels[0]) / kt)
    prob /= prob.sum()
    rho = (vectors * prob) @ vectors.T
    average = np.sum(rho * wave3)
    msd = H2M / (2 * E_OSC) / np.tanh(E_OSC / (2 * kt))
    predicted = (np.exp(-QSQ * msd / 2) * small * Q1**3
                 * oscillator_integral(kt, ALPHA))
    assert abs(average.imag / predicted - 1) < 3e-3
    assert abs(average.real / np.exp(-QSQ * msd / 2) - 1) < 3e-3
del hamiltonian, vectors, wave3, rho


def quantum_ratio(kt):
    return oscillator_integral(kt, ALPHA) * ALPHA**3 / kt**2


x_high = 0.2
assert abs((quantum_ratio(E_OSC / (2 * x_high)) - 1) / (x_high**4 / 15) - 1) < 0.02
zero_point = H2M**3 / (12 * E_OSC**4)
assert abs(oscillator_integral(KB * 5, ALPHA) / zero_point - 1) < 1e-6
t_cross = E_OSC / (2 * np.sqrt(3)) / KB

# ---- coupled diamond lattice with nearest-neighbour bonds
K_LONG, K_TRANS, MORSE = 8.0, 1.0, 1.5
G_CUBIC = -3 * MORSE * K_LONG
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def lattice_modes(n):
    """Nonzero stiffness eigenvalues, site amplitudes and bond extensions."""
    atoms = 2 * n**3
    force = np.zeros((3 * atoms, 3 * atoms))
    strain = np.zeros((4 * n**3, 3 * atoms))
    row = 0
    for cell in np.ndindex(n, n, n):
        first = 2 * np.ravel_multi_index(cell, (n, n, n))
        for m, direction in enumerate(BONDS):
            other = np.array(cell)
            if m:
                other[m - 1] -= 1
            second = 2 * np.ravel_multi_index(tuple(other % n), (n, n, n)) + 1
            block = (K_TRANS * np.eye(3)
                     + (K_LONG - K_TRANS) * np.outer(direction, direction))
            i, j = slice(3*first, 3*first+3), slice(3*second, 3*second+3)
            force[i, i] += block
            force[j, j] += block
            force[i, j] -= block
            force[j, i] -= block
            strain[row, i] = -direction
            strain[row, j] = direction
            row += 1
    stiff, modes = eigh(force)
    assert np.max(np.abs(stiff[:3])) < 1e-9 and stiff[3] > 1e-3
    return stiff[3:], modes[:3, 3:], strain @ modes[:, 3:]


def moment_classical(data, kt):
    stiff, site, strain = data
    response = strain @ (site / stiff).T
    return -G_CUBIC * kt**2 * np.prod(response, axis=1).sum()


def moment_quantum(data, kt):
    stiff, site, strain = data
    energy = np.sqrt(stiff * H2M)
    nodes, weights = np.polynomial.legendre.leggauss(24)
    total = 0.0
    for node, weight in zip(nodes, weights):
        tau = (node + 1) / (4 * kt)
        corr = (H2M / (2 * energy) * np.cosh(energy * (0.5 / kt - tau))
                / np.sinh(energy / (2 * kt)))
        total += weight * np.prod(strain @ (site * corr).T, axis=1).sum()
    return -G_CUBIC * total / (2 * kt)


# Gaussian quadrature of the full sixth-order average in a 16-atom crystal.
tiny = lattice_modes(2)
nodes, weights = np.polynomial.hermite_e.hermegauss(4)
weights = weights / weights.sum()
points = np.array(np.meshgrid(*[nodes] * 4, indexing="ij")).reshape(4, -1)
point_w = np.prod(np.array(np.meshgrid(*[weights] * 4, indexing="ij")), axis=0).ravel()
direct = 0.0
for bond_row in tiny[2]:
    amplitudes = np.vstack([tiny[1], bond_row])
    covariance = (amplitudes / tiny[0]) @ amplitudes.T
    val, vec = np.linalg.eigh(covariance)
    sample = (vec * np.sqrt(np.clip(val, 0, None))) @ points
    direct -= G_CUBIC / 6 * np.sum(point_w * sample[0] * sample[1]
                                   * sample[2] * sample[3]**3)
assert abs(direct / moment_classical(tiny, 1.0) - 1) < 1e-8

# One atom with clamped neighbours must reproduce the oscillator formula.
clamped_alpha = 4 * (K_LONG + 2 * K_TRANS) / 3
clamped_beta = -4 * G_CUBIC / (3 * np.sqrt(3))
clamped = (np.full(3, clamped_alpha), np.eye(3), -BONDS)
for temp in (100.0, 300.0):
    expected = -clamped_beta * oscillator_integral(KB * temp, clamped_alpha)
    assert abs(moment_quantum(clamped, KB * temp) / expected - 1) < 1e-8

crystals = {n: lattice_modes(n) for n in (3, 4, 6)}
compliance = {n: np.sum(d[1][0]**2 / d[0]) for n, d in crystals.items()}
# The missing uniform mode makes the mean-square motion converge as 1/n.
limit = (6 * compliance[6] - 3 * compliance[3]) / 3
limit_b = (6 * compliance[6] - 4 * compliance[4]) / 2
assert abs(limit / limit_b - 1) < 0.03
big = crystals[6]
lattice_alpha = 1 / limit_b
lattice_moment = moment_classical(big, 1.0)
assert abs(lattice_moment / moment_classical(crystals[4], 1.0) - 1) < 0.05
lattice_beta = -lattice_moment * lattice_alpha**3
assert 0 < lattice_beta < clamped_beta
moment_ratio = lattice_moment / (-clamped_beta / clamped_alpha**3)
assert abs(moment_quantum(big, KB * 6000) / moment_classical(big, KB * 6000) - 1) < 2e-3
lattice_quantum = [moment_quantum(big, kt) / moment_classical(big, kt) for kt in kts]
top_phonon = 1000 * np.sqrt(big[0].max() * H2M)

# ---- other neglected effects for the numbers of the example
QUARTIC = 1.0
quartic_change = (structure_factor((2, 2, 2), kts[2], BETA, QUARTIC).real
                  / numeric[2].real - 1)
EXPANSION, GRUNEISEN = 4e-6, 0.5
volume_ratio = (1 + EXPANSION * 600)**3
expansion_change = volume_ratio**(6 * GRUNEISEN - 1) - 1
moment_n = const.physical_constants["neutron mag. mom. to nuclear magneton ratio"][0]
r_e = const.physical_constants["classical electron radius"][0] * 1e15
foldy = moment_n * r_e * const.m_e / (2 * const.m_n)
BOND_ELECTRONS = 1.5
f_electron = foldy * BOND_ELECTRONS

print(f"lattice constant a = {A_LAT:.2f} angstrom; b = {B_NUC:.2f} fm")
print(f"alpha = {ALPHA:.1f} eV/angstrom^2; beta = {BETA:.1f} eV/angstrom^3")
print(f"atomic mass = {MASS_U:.2f} u")
print(f"Qx = Qy = Qz = {Q1:.4f} 1/angstrom; Q^2 = {QSQ:.3f} 1/angstrom^2")
for temp, kt, value in zip(TEMPS, kts, numeric):
    print(f"T = {temp:.0f} K: kT = {kt:.5f} eV; kT/alpha = {kt/ALPHA:.5f} angstrom^2")
    print(f"  eta = {eta_classical(kt):.4e}; W = {QSQ*kt/2/ALPHA:.4f}; exp(-W) = {debye_waller(kt):.4f}")
    print(f"  F222 formula = {f222_formula(kt):.5e} fm; quadrature = {value.real:.5e} fm")
print(f"prefactor exponent, 300-900 K, beta/10, quadrature = {slope:.5f}")
print(f"full amplitude exponent, 300-900 K, quadrature = {slope_total:.4f}")
print(f"|F400| at 300 K = {abs(f400):.3f} fm")
print(f"|F222/F400| at 300 K = {abs(numeric[0]/f400):.3e}")
print(f"squared structure-factor ratio |F222/F400|^2 at 300 K = {abs(numeric[0]/f400)**2:.3e}")
print(f"formal maximum of T^2 exp(-W) at T = {4*ALPHA/(KB*QSQ):.0f} K")
print(f"cubic-well barrier = {barrier:.2f} eV")
print(f"beta^2 kT/alpha^3 at 900 K = {BETA**2*kts[2]/ALPHA**3:.3e}")
print(f"higher orders in beta at 900 K: change of F222 = {100*dev_full:.3f} %")
print(f"same with beta/10: change of F222 = {100*dev_small:.5f} %")
print(f"oscillator quantum = {1000*E_OSC:.2f} meV; X at 300 K = {E_OSC/2/kts[0]:.4f}")
print(f"oscillator quantum/classical eta: 100 K {quantum_ratio(KB*100):.4f}, 300 K {quantum_ratio(kts[0]):.5f}")
print(f"zero-point eta = {BETA*Q1**3*zero_point:.3e}")
print(f"classical eta equals zero-point eta at T = {t_cross:.1f} K")
print(f"lattice bonds: longitudinal {K_LONG:.1f}, transverse {K_TRANS:.1f} eV/angstrom^2")
print(f"Morse inverse range = {MORSE:.1f} 1/angstrom; g = {G_CUBIC:.1f} eV/angstrom^3")
print(f"highest lattice phonon = {top_phonon:.1f} meV")
print(f"clamped neighbours: alpha = {clamped_alpha:.2f} eV/angstrom^2, beta = {clamped_beta:.2f} eV/angstrom^3")
print(f"moving neighbours (rough finite-size estimate): alpha = {lattice_alpha:.2f} eV/angstrom^2, beta = {lattice_beta:.2f} eV/angstrom^3")
print(f"third moment, moving/clamped neighbours = {moment_ratio:.3f}")
print("lattice quantum/classical third moment: " + ", ".join(
    f"{t:.0f} K {r:.4f}" for t, r in zip(TEMPS, lattice_quantum)))
print(f"assumed quartic coefficient = {QUARTIC:.1f} eV/angstrom^4")
print(f"quartic term at 900 K: change of F222 = {100*quartic_change:.2f} %")
print(f"rough linear expansion = {EXPANSION:.1e} 1/K; assumed Grueneisen parameter for alpha (sign not settled) = {GRUNEISEN:.1f}")
print(f"expansion 300-900 K: change of prefactor, beta fixed = {100*expansion_change:.2f} %")
print(f"Foldy length = {foldy:.4e} fm; rough bond charge factor = {BOND_ELECTRONS:.1f} electrons")
print(f"bond-charge neutron amplitude, Foldy term only = {f_electron:.3e} fm")
print("bond-charge/nuclear F222, Foldy term only (spin-orbit amplitude left out): " + ", ".join(
    f"{t:.0f} K {f_electron/v.real:.3f}" for t, v in zip(TEMPS, numeric)))
print("finished without a failed check")
```

Printed output:

```
lattice constant a = 5.43 angstrom; b = 4.15 fm
alpha = 5.0 eV/angstrom^2; beta = 2.0 eV/angstrom^3
atomic mass = 28.09 u
Qx = Qy = Qz = 2.3142 1/angstrom; Q^2 = 16.067 1/angstrom^2
T = 300 K: kT = 0.02585 eV; kT/alpha = 0.00517 angstrom^2
  eta = 1.3254e-04; W = 0.0415; exp(-W) = 0.9593
  F222 formula = -4.22121e-03 fm; quadrature = -4.23482e-03 fm
T = 600 K: kT = 0.05170 eV; kT/alpha = 0.01034 angstrom^2
  eta = 5.3015e-04; W = 0.0831; exp(-W) = 0.9203
  F222 formula = -1.61979e-02 fm; quadrature = -1.62995e-02 fm
T = 900 K: kT = 0.07756 eV; kT/alpha = 0.01551 angstrom^2
  eta = 1.1928e-03; W = 0.1246; exp(-W) = 0.8828
  F222 formula = -3.49624e-02 fm; quadrature = -3.52825e-02 fm
prefactor exponent, 300-900 K, beta/10, quadrature = 2.00005
full amplitude exponent, 300-900 K, quadrature = 1.9297
|F400| at 300 K = 31.410 fm
|F222/F400| at 300 K = 1.348e-04
squared structure-factor ratio |F222/F400|^2 at 300 K = 1.818e-08
formal maximum of T^2 exp(-W) at T = 14445 K
cubic-well barrier = 15.62 eV
beta^2 kT/alpha^3 at 900 K = 2.482e-03
higher orders in beta at 900 K: change of F222 = 0.916 %
same with beta/10: change of F222 = 0.00903 %
oscillator quantum = 27.28 meV; X at 300 K = 0.5276
oscillator quantum/classical eta: 100 K 1.2959, 300 K 1.00494
zero-point eta = 1.230e-05
classical eta equals zero-point eta at T = 91.4 K
lattice bonds: longitudinal 8.0, transverse 1.0 eV/angstrom^2
Morse inverse range = 1.5 1/angstrom; g = -36.0 eV/angstrom^3
highest lattice phonon = 63.0 meV
clamped neighbours: alpha = 13.33 eV/angstrom^2, beta = 27.71 eV/angstrom^3
moving neighbours (rough finite-size estimate): alpha = 4.12 eV/angstrom^2, beta = 0.30 eV/angstrom^3
third moment, moving/clamped neighbours = 0.363
lattice quantum/classical third moment: 300 K 1.0600, 600 K 1.0043, 900 K 1.0009
assumed quartic coefficient = 1.0 eV/angstrom^4
quartic term at 900 K: change of F222 = -19.49 %
rough linear expansion = 4.0e-06 1/K; assumed Grueneisen parameter for alpha (sign not settled) = 0.5
expansion 300-900 K: change of prefactor, beta fixed = 1.45 %
Foldy length = -1.4660e-03 fm; rough bond charge factor = 1.5 electrons
bond-charge neutron amplitude, Foldy term only = -2.199e-03 fm
bond-charge/nuclear F222, Foldy term only (spin-orbit amplitude left out): 300 K 0.519, 600 K 0.135, 900 K 0.062
finished without a failed check
```
